# Time and height of the mass-gain maximum in paralinear oxidation

## Theorem

A flat oxide scale of thickness \(x\) grows by diffusion through itself and evaporates at its outer surface:

\[
\frac{dx}{dt}=\frac{k}{x}-s,\qquad x(0)=0. \tag{1}
\]

Let \(\rho\) be the mass density of the scale and \(\varphi\), with \(0<\varphi<1\), its mass fraction of oxygen. The mass change \(W\) of the specimen per unit area, counted from the bare metal, then has exactly one maximum. It occurs at

\[
t_m=\frac{k}{s^2}\,\bigl[-\ln(1-\varphi)-\varphi\bigr] \tag{2}
\]

and has the height

\[
W_m=\frac{\rho k}{s}\,\bigl[\varphi+(1-\varphi)\ln(1-\varphi)\bigr]. \tag{3}
\]

At that moment the thickness is \(x=\varphi k/s\), the fraction \(\varphi\) of the limiting thickness \(k/s\).

**Assumptions.** The constants \(k>0\) and \(s>0\) do not change with time, so temperature, gas composition and gas flow are steady. The scale is one dense oxide of fixed composition that stays attached, and all lost scale leaves as vapour. The gas supplies oxidant as fast as the scale can take it up.

**Conventions.** Without evaporation, (1) reads \(x\,dx=k\,dt\), so \(x^2=2kt\). A parabolic constant \(B\) defined by \(x^2=Bt\) is therefore \(B=2k\). The speed \(s\) is the thickness of scale evaporated per unit time. No physical constant enters the algebra, so the equations hold unchanged in atomic units or in any other consistent set.

## Lemma 1: the two mass terms

*The oxygen uptake \(O\) and the volatile loss \(V\), both per unit area, obey*

\[
\frac{dO}{dt}=\varphi\rho\,\frac{k}{x},\qquad \frac{dV}{dt}=\rho s,\qquad W=O-V. \tag{4}
\]

*Proof.* New scale forms at the rate \(k/x\), as volume per area and time. Its mass is \(\rho k/x\), of which the part \(\varphi\) is oxygen taken from the gas. The rest is metal that already belonged to the specimen and only changes its place, so it does not alter the weight. Evaporation removes complete scale, metal and oxygen together, and hence carries the full density \(\rho\). ∎

The vapour molecule may contain further atoms from the gas. Silica in steam, for example, evaporates by \(\mathrm{SiO_2+2H_2O\to Si(OH)_4}\). The water in this reaction was never part of the specimen, so the loss is one \(\mathrm{SiO_2}\) unit per molecule of vapour.

## Lemma 2: the thickness

*Let \(x_L=k/s\), \(u=x/x_L\) and*

\[
F(u)=-\ln(1-u)-u .
\]

*Then*

\[
\frac{s^2t}{k}=F(u), \tag{5}
\]

*and \(u\) rises steadily from 0 towards 1 without reaching it.*

*Proof.* Since \(k/x=s/u\), equation (1) becomes

\[
\frac{du}{dt}=\frac{s}{k}\left(\frac{s}{u}-s\right)=\frac{s^2}{k}\,\frac{1-u}{u}.
\]

Separating the variables and writing \(u/(1-u)=-1+1/(1-u)\) gives

\[
\frac{s^2}{k}\int_0^t dt'=\int_0^u\left(-1+\frac{1}{1-u'}\right)du'=-u-\ln(1-u),
\]

which is (5). The growth rate is infinite at \(x=0\), but the integrand \(u/(1-u)\) vanishes there, so the start causes no difficulty. Further, \(F(0)=0\), \(F'(u)=u/(1-u)>0\) for \(0<u<1\), and \(F\to\infty\) as \(u\to1\). Each time \(t\ge0\) therefore belongs to one value of \(u\), and \(u\) increases with \(t\). ∎

The law can be solved for \(u\). With \(v=1-u\) and \(\tau=s^2t/k\), (5) reads \(-\ln v-1+v=\tau\), or \(\ln v-v=-1-\tau\). Exponentiating and changing the sign gives \((-v)e^{-v}=-e^{-1-\tau}\). Because \(-1\le -v<0\), the solution is the principal branch \(\Lambda_0\) of the Lambert function:

\[
u=1+\Lambda_0\!\left(-e^{-1-\tau}\right).
\]

## Lemma 3: the mass change

\[
W=\varphi\rho x-(1-\varphi)\rho s t=\rho x_L\bigl[\varphi u-(1-\varphi)F(u)\bigr]. \tag{6}
\]

*Proof.* By (1), \(k/x=dx/dt+s\). Integrating the first relation in (4) gives \(O=\varphi\rho(x+st)\), and the second gives \(V=\rho st\). Their difference is the first form of (6). The second follows from \(x=x_Lu\) and, by (5), \(st=(k/s)F(u)=x_LF(u)\). ∎

The same result follows from counting what is present. The specimen has gained the scale mass \(\rho x\) and lost the metal consumed so far. The total thickness of scale ever formed is \(x+st\), so the metal consumed is \((1-\varphi)\rho(x+st)\), and the difference is again (6).

## Proof of the theorem

From (4) and \(k/x=s/u\),

\[
\frac{dW}{dt}=\rho s\left(\frac{\varphi}{u}-1\right). \tag{7}
\]

By Lemma 2, \(u\) increases steadily from 0 towards 1. The rate (7) is therefore positive while \(u<\varphi\), zero once, at \(u=\varphi\), and negative afterwards. This is a single maximum. Its time follows from (5) as \(t_m=(k/s^2)F(\varphi)\), which is (2). Its height follows from (6):

\[
\begin{aligned}
\frac{W_m}{\rho x_L}&=\varphi^2-(1-\varphi)\bigl[-\ln(1-\varphi)-\varphi\bigr]\\
&=\varphi^2+(1-\varphi)\ln(1-\varphi)+\varphi-\varphi^2\\
&=\varphi+(1-\varphi)\ln(1-\varphi)\equiv H(\varphi).
\end{aligned}
\]

This is (3). Since \(H(0)=0\) and \(H'(\varphi)=-\ln(1-\varphi)>0\), the height is positive. ∎

**Remark 1 (meaning).** Two different balances of rates must be kept apart. At \(x=k/s\) the volume of scale formed per unit time equals the volume lost per unit time. At the mass maximum, the oxygen gained per unit time equals the whole mass lost per unit time, metal included. The second balance needs faster growth, hence a thinner scale, and comes first. The scale is still thickening at the maximum, at the rate \(s(1/\varphi-1)\).

**Remark 2 (gravimetric constants).** A balance gives \(k_p\), defined by \(O^2=k_pt\) without evaporation, and \(k_l=\rho s\). Since then \(O=\varphi\rho\sqrt{2kt}\), we have \(k_p=2\varphi^2\rho^2k\). Substitution gives

\[
t_m=\frac{k_p}{2\varphi^2k_l^2}F(\varphi),\qquad W_m=\frac{k_p}{2\varphi^2k_l}H(\varphi).
\]

**Remark 3 (limits, and simple superposition).** For small \(\varphi\), \(-\ln(1-\varphi)=\varphi+\varphi^2/2+\dots\) gives \(F\approx H\approx\varphi^2/2\), so

\[
t_m\approx\frac{\varphi^2k}{2s^2},\qquad W_m\approx\frac{\varphi^2\rho k}{2s}. \tag{8}
\]

The same expressions arise at any \(\varphi\) if undisturbed parabolic uptake and linear loss are simply added, \(W\approx\varphi\rho\sqrt{2kt}-\rho st\). The derivative of this sum vanishes at \(\sqrt t=\varphi\sqrt{2k}/(2s)\), which leads to (8). The sum ignores that evaporation thins the scale and so speeds up the uptake. It is sound only when the maximum comes at \(x\ll k/s\), that is, for small \(\varphi\).

As \(\varphi\to1\), \(F\) grows without bound while \(H\to1\). The maximum moves to infinite time, and its height tends to the mass \(\rho k/s\) of the limiting scale. As \(s\to0\) at fixed \(k\) and \(\varphi\), both \(t_m\) and \(W_m\) diverge, and purely parabolic growth has no maximum.

## Proposition 1: sharpness and later course

*At the maximum,*

\[
\left.\frac{d^2W}{dt^2}\right|_{t_m}=-\frac{\rho s^3(1-\varphi)}{k\varphi^2}. \tag{9}
\]

*At late times \(dW/dt\to-(1-\varphi)\rho s\), and \(W\) returns to zero once, where \(\varphi u=(1-\varphi)F(u)\).*

*Proof.* Differentiating \(dW/dt=\varphi\rho k/x-\rho s\) gives \(-\varphi\rho(k/x^2)\,dx/dt\). At \(x=\varphi k/s\) we have \(k/x^2=s^2/(\varphi^2k)\) and \(dx/dt=s/\varphi-s=s(1-\varphi)/\varphi\). The product is (9). The late slope is (7) at \(u\to1\). After the maximum \(W\) falls steadily, and in the end at a finite rate, so it crosses zero once. Setting (6) to zero gives the condition. ∎

In the late stage the thickness is nearly constant. The oxygen lost with the vapour is then replaced from the gas, and the specimen becomes lighter by the metal it consumes.

Near the maximum, single readings of a balance that resolves \(\delta W\) cannot distinguish times within about

\[
\delta t=\sqrt{2\,\delta W/|W''|} \tag{10}
\]

of \(t_m\), where \(W''\) is the curvature (9).

## Proposition 2: oxide present at the start

*Let \(x(0)=u_0x_L\), and count the mass change from the start. If \(u_0<\varphi\), the maximum comes at*

\[
t_m=\frac{k}{s^2}\bigl[F(\varphi)-F(u_0)\bigr] \tag{11}
\]

*and its height is*

\[
\Delta W_m=\rho x_L\bigl[H(\varphi)-\varphi u_0+(1-\varphi)F(u_0)\bigr]. \tag{12}
\]

*If \(u_0\ge\varphi\), the specimen never becomes heavier than at the start.*

*Proof.* For \(u_0<\varphi\) the specimen passes through the same states as one that began bare, only later in their history. Subtracting the time and the mass change at \(u_0\), from (5) and (6), gives (11) and (12). For \(\varphi\le u_0<1\), \(u\) rises, so (7) is negative at all \(t>0\). For \(u_0\ge1\), \(u\) stays at 1 or falls towards 1 from above. It remains above \(\varphi\), and (7) is again negative. ∎

## Corollary: constants from a measured maximum

Dividing (3) by (2) gives \(W_m/(\rho st_m)=H(\varphi)/F(\varphi)\), which depends on composition alone. Hence, for a specimen that started bare,

\[
s=\frac{W_m}{\rho t_m}\,\frac{F(\varphi)}{H(\varphi)},\qquad k=\frac{s^2t_m}{F(\varphi)}. \tag{13}
\]

At fixed \(W_m\), both results vary as \(1/t_m\), so the poorly defined time of a flat maximum passes fully into them. The late slope gives \(s\) separately, but only after times of several \(k/s^2\); read earlier, it makes \(s\) too small.

## Example: silicon in flowing steam

Take silicon near 1473 K in steam at 380 Torr, with the rough values \(k=2.0\times10^5\ \mathrm{nm^2/h}\), \(s=40\) nm/h and a silica density of 2.2 g/cm³. A layer of silica 1 nm thick then weighs 0.220 µg/cm², and \(\varphi=0.5326\). The scales of the problem are

\[
\frac{k}{s}=\frac{2.0\times10^5}{40}=5000\ \mathrm{nm},\qquad
\frac{k}{s^2}=\frac{5000}{40}=125\ \mathrm{h}.
\]

With \(F(\varphi)=0.2279\) and \(H(\varphi)=0.1771\),

\[
t_m=125\times0.2279\approx28.5\ \mathrm{h},
\]
\[
W_m=0.220\times5000\times0.1771\approx195\ \mathrm{\mu g/cm^2}.
\]

Converted, these are \(1.03\times10^5\) s and \(1.17\times10^4\) Da/Å². Direct time integration of thickness, uptake and loss, with a numerical search for the maximum, gives 28.49 h and 194.79 µg/cm², the same as the formulas to all these digits. The inputs justify no more than two figures; further digits serve for comparisons within the model.

At the maximum the scale is 2663 nm thick and still grows by \(40(1/0.5326-1)\approx35\) nm/h. The uptake is 446 µg/cm² and the loss 251 µg/cm², so the modest net gain is the difference of two larger quantities. Simple superposition (8), with \(\varphi^2/2=0.1418\), would give 17.7 h and 156 µg/cm². These values are 38% and 20% below those of the theorem.

The maximum is flat. Its curvature is −0.116 µg/cm²/h², so for \(\delta W=2\) µg/cm² estimate (10) gives 5.9 h on either side. The full curve lies within 2 µg/cm² of its peak from 22.9 to 34.7 h. A \(t_m\) picked from single readings near the peak can thus err by about 20%. Since \(s\) and \(k\) from (13) vary as \(1/t_m\), both come out up to 24% too high for an early reading and up to 18% too low for a late one. Fitting (6) to the whole recorded curve does far better: with independent random errors of 2 µg/cm² and a reading every 2 h up to 60 h, \(k\) and \(s\) scatter by about 1%, provided the model holds. Later the mass falls towards a slope of −4.11 µg/cm²/h, and it passes its starting value at 118 h. The slope there is still only −3.2 µg/cm²/h, and it comes within 5% of its limit after about 280 h.

An oxide of 1000 nm grown beforehand has \(u_0=0.2\) and \(F(u_0)=0.0231\). By (11) the maximum moves only to \(125(0.2279-0.0231)=25.6\) h, but the gain above the start drops to 89.5 µg/cm², less than half. The height is far more sensitive than the time to an early oxide, because the first part of the growth takes up much oxygen in little time.

## What the real case changes

The least transferable input is \(s\), which depends on how fast the gas carries the vapour away. In laminar flow of speed \(v\) over a specimen of length \(L\) it scales as \(\sqrt{v/L}\). The value used here roughly suits a coupon 2 to 3 cm long in a fast stream of about a metre per second. On a specimen 10 cm long it would be about half as large, and in a slow furnace flow several times smaller. At fixed \(k\), (2) and (3) give \(t_m\propto s^{-2}\) and \(W_m\propto s^{-1}\). With \(s=10\) nm/h the maximum would come near 456 h, far beyond an ordinary wafer oxidation. The effects that the model neglects were sized with the example's numbers and some further rough inputs.

**Crystallization of the silica.** This can break the assumption of constant \(k\). If \(k\) falls by an assumed 20% after 10 h, the maximum comes near 19 h with 171 µg/cm², which is 33% earlier and 12% lower. The thickness at which the gain peaks, \(\varphi k/s\), has dropped to \(0.8\times2663\approx2130\) nm and is reached sooner. This is the largest shift among these neglected effects, but both its size and its rank rest on the assumed drop: a fall of 5% would move the time by only 8%.

**Uneven evaporation.** On a plate of length \(L\) in laminar flow, the local loss varies with the distance \(z\) from the leading edge as \((s/2)\sqrt{L/z}\), whose average over the plate is \(s\). At the same average loss, the mass change of the whole plate peaks at 31.5 h with 202 µg/cm², 10% later and 4% higher.

**Finite interface reaction.** Let the growth rate be \(k/(x+\ell)\), with \(\ell=25\) nm as a rough value. Then \(x+\ell\) obeys (1) with the starting value \(\ell\), and (11) applies with \(u_0=0.005\). The time stays at 28.5 h. The scale at the maximum is thinner by \(\ell\), and the gain falls by about \(\varphi\rho\ell\approx3\) µg/cm², to 192 µg/cm².

**Temperature error.** With rough activation energies of 0.8 eV for \(k\) and 0.6 eV for \(s\), \(t_m\propto k/s^2\) has the effective energy \(0.8-2\times0.6=-0.4\) eV, and \(W_m\propto k/s\) has \(+0.2\) eV. An excess of 10 K makes the maximum 2.1% earlier and 1.1% higher.

**Gas supply.** The initial uptake, infinite in (4), cannot exceed the arrival of steam. For a gas diffusivity of 3 cm²/s and a boundary layer of 0.4 cm, both rough, the cap acts only below a thickness of 0.013 nm. This is less than an atom, so in this example the supply of steam does not limit the uptake. The interface reaction above sets the actual cap, \(k/\ell=8000\) nm/h, which is about 1900 times lower than the gas limit. The gas flow matters through \(s\), as described above.

**Storage and recession.** With a rough solubility of \(3\times10^{19}\) molecules per cm³ taken throughout the layer, water dissolved in the silica amounts to at most about \(7\times10^{-4}\) of the oxidant bound in it. The falling concentration profile makes the true share smaller. This supports the use of steady diffusion. The silicon surface has receded by 1678 nm at the maximum, about 0.3% of a wafer 0.5 mm thick.

The complete figures are in the numerical output below.

## Numbers as computed

```
worst relative error, peak time: 1.5e-08
worst relative error, peak height: 1.9e-09
temperature: 1473 K
k: 200000 nm^2/h
s: 40.0 nm/h
silica density: 2.20 g/cm^3
oxygen mass fraction phi: 0.5326
scale mass per nm: 0.220 ug/cm2
limiting thickness k/s: 5000 nm
time unit k/s^2: 125.0 h
time bracket -ln(1-phi)-phi: 0.2279
height bracket: 0.1771
peak time, formula: 28.49 h
peak time, integration: 28.49 h
peak time, converted: 1.026e+05 s
peak height, formula: 194.79 ug/cm2
peak height, integration: 194.79 ug/cm2
peak height, converted: 1.173e+04 Da/angstrom^2
thickness at peak: 2663 nm
oxygen uptake at peak: 445.5 ug/cm2
volatile loss at peak: 250.7 ug/cm2
curvature at peak: -0.1160 ug/cm2/h^2
balance resolution: 2.0 ug/cm2
window opens: 22.9 h
window closes: 34.7 h
half window from curvature: 5.9 h
late slope: -4.113 ug/cm2/h
return to starting mass: 118.3 h
ratio W_m/(rho s t_m): 0.7769
s recovered from peak: 40.00 nm/h
k recovered from peak: 200000 nm^2/h
initial oxide case: 1000 nm
  peak time: 25.60 h
  peak height above start: 89.53 ug/cm2
interface reaction length: 25 nm
  peak time: 28.49 h
  peak height: 191.87 ug/cm2
plate in laminar flow, peak time: 31.48 h
  peak height: 202.24 ug/cm2
assumed fall of k: 20 %
  from time: 10 h
  peak time: 19.15 h
  peak height: 170.83 ug/cm2
activation energy of k: 0.8 eV
activation energy of s: 0.6 eV
temperature error: 10 K
  change of peak time: -2.10 %
  change of peak height: 1.07 %
steam pressure: 380 Torr
gas diffusivity: 3.0 cm^2/s
gas boundary layer: 0.4 cm
gas supply limits only below: 0.0131 nm
stored oxidant fraction: 6.8e-04
silicon recession at peak: 1678 nm
```
